# Streaming Motion and the Half-Threshold Drift Velocity in a Cold Semiconductor: a program that tests the result

```python
"""Streaming motion of electrons under threshold optical-phonon emission.

Result under test: an electron accelerated from rest by a constant force,
which emits a phonon immediately at energy E0 and returns to rest, has mean
velocity v0/2, where v0 = sqrt(2 E0/m). Corrections to this limit are tested.

Atomic units are used internally. m: effective mass; p0 = sqrt(2 m E0);
F: force; T0 = p0/F; alpha: polar coupling; W: emission rate;
x: mean of (|p|-p0)/p0 at emission; nu: elastic scattering rate.
The Monte Carlo uses p0 = F = m = 1, hence T0 = v0 = 1 and E0 = 1/2.
"""
import numpy as np
from math import gamma, pi, sqrt, exp
from scipy.constants import physical_constants
from scipy.integrate import quad, dblquad


def constant(name):
    return physical_constants[name][0]


HARTREE_EV = constant("Hartree energy in eV")
TIME_PS = constant("atomic unit of time") * 1e12
VELOCITY_CM_S = constant("atomic unit of velocity") * 100
FIELD_MV_CM = constant("atomic unit of electric field") * 1e-8
LENGTH_NM = constant("atomic unit of length") * 1e9
BOLTZMANN_EV = constant("Boltzmann constant in eV/K")


def simulate(coupling, elastic=0.0, polar=True, steps=400, skip=100,
             carriers=16000, seed=7):
    """Follow 3D flights; coupling = alpha*E0*T0, elastic = nu*T0.

    Candidate collisions above threshold are drawn at a constant upper
    rate and accepted with the true rate. Below threshold only elastic
    collisions occur, so carriers may move directly to the threshold.
    """
    rng = np.random.default_rng(seed)
    pz = np.zeros(carriers)
    perp2 = np.zeros(carriers)
    # The maximum of acosh(p)/p is slightly below 0.663.
    upper_rate = 2 * coupling * 0.663 + elastic
    time = shift = energy = overshoot = 0.0
    emissions = 0
    highest = 0.0
    for step in range(steps):
        below = pz**2 + perp2 < 1
        candidate_rate = np.where(below, max(elastic, 1e-12), upper_rate)
        wait = rng.exponential(size=carriers) / candidate_rate
        # The tiny offset prevents rounding from placing carriers below E0.
        edge = np.sqrt(np.maximum(1 + 1e-9 - perp2, 0))
        to_edge = np.where(below, edge - pz, np.inf)
        dt = np.minimum(wait, to_edge)
        collided = wait < to_edge
        new_pz = pz + dt
        p2 = new_pz**2 + perp2
        p = np.sqrt(p2)
        optical_rate = 2 * coupling * np.arccosh(np.maximum(p, 1)) / p
        draw = rng.random(carriers) * candidate_rate
        optical = collided & (draw < optical_rate)
        bounced = collided & ~optical & (draw < optical_rate + elastic)
        if step >= skip:
            time += dt.sum()
            shift += ((new_pz**2 - pz**2) / 2).sum()
            energy += (perp2 * dt + (new_pz**3 - pz**3) / 3).sum()
            emissions += int(optical.sum())
            overshoot += (p[optical] - 1).sum()
            highest = max(highest, float(p2.max()))
        pz = new_pz
        for chosen, is_optical in ((optical, True), (bounced, False)):
            index = np.flatnonzero(chosen)
            if index.size == 0:
                continue
            before = p[index]
            after = np.sqrt(before**2 - 1) if is_optical else before
            u = rng.random(index.size)
            if is_optical and polar:
                ratio = ((before - after) / (before + after))**2
                cosine = (before**2 + after**2
                          - (before + after)**2 * ratio**u)
                cosine = np.clip(cosine / (2 * before * after), -1, 1)
            else:
                cosine = 2 * u - 1
            tilt = np.clip(pz[index] / before, -1, 1)
            azimuth = 2 * pi * rng.random(index.size)
            sideways = np.sqrt((1 - cosine**2) * (1 - tilt**2))
            pz[index] = after * (cosine * tilt - sideways * np.cos(azimuth))
            perp2[index] = np.maximum(after**2 - pz[index]**2, 0)
    return dict(v=shift / time, energy=energy / time,
                x=overshoot / emissions, period=time / emissions,
                emissions=emissions, highest=highest)


def mean_and_final_velocity(energy, direction, final_momentum):
    """Average numerical band gradients along a uniformly driven flight."""
    points = np.linspace(0, final_momentum, 801)
    h = final_momentum * 1e-4
    velocities = []
    for size in points:
        momentum = size * direction
        velocities.append([(energy(momentum + h * axis)
                            - energy(momentum - h * axis)) / (2 * h)
                           for axis in np.eye(3)])
    velocities = np.array(velocities)
    widths = np.diff(points)[:, None]
    mean = ((velocities[1:] + velocities[:-1]) * widths / 2).sum(axis=0)
    return mean / final_momentum, velocities[-1]


# Rough parameters for a lightly doped, bulk-like GaN channel. The phonon
# lifetime is short for cold, dilute GaN, where several ps are more typical;
# the hot-phonon estimates grow in proportion to it.
mass = 0.20
phonon_ev = 0.092
eps_high, eps_static = 5.3, 9.5
gap_ev = 3.4
field_mv_cm = 0.02
temperature = 77.0
mobility_cm2 = 5000.0
density_cm3 = 1e15
phonon_life_ps = 1.0

E0 = phonon_ev / HARTREE_EV
force = field_mv_cm / FIELD_MV_CM
p0 = sqrt(2 * mass * E0)
v0 = p0 / mass
T0 = p0 / force
alpha = (1 / eps_high - 1 / eps_static) * sqrt(mass / (2 * E0))
coupling = alpha * E0 * T0
mobility_au = mobility_cm2 / VELOCITY_CM_S * (FIELD_MV_CM * 1e6)
elastic_time = mobility_au * mass
elastic = T0 / elastic_time


# Golden-rule rates from integration over final directions.
def golden_rate(before, after):
    strength = 4 * pi * alpha * E0**2 / sqrt(2 * mass * E0)
    angular = quad(lambda c: 1 / (before**2 + after**2
                                  - 2 * before * after * c), -1, 1)[0]
    return strength * mass * after / (2 * pi) * angular


for relative_energy in (1.05, 1.5, 3.0):
    direct = golden_rate(p0 * sqrt(relative_energy),
                         p0 * sqrt(relative_energy - 1))
    formula = (2 * alpha * E0 / sqrt(relative_energy)
               * np.arcsinh(sqrt(relative_energy - 1)))
    assert abs(direct / formula - 1) < 1e-7
# Absorption from rest, per unit phonon occupation.
assert abs(golden_rate(1e-3 * p0, p0 * sqrt(1 + 1e-6))
           / (2 * alpha * E0) - 1) < 1e-5

# Band-shape results from numerical gradients.
nonparabolic = (1 - mass)**2 / (gap_ev / HARTREE_EV)


def kane_energy(k):
    kinetic = k @ k / (2 * mass)
    return 2 * kinetic / (1 + sqrt(1 + 4 * nonparabolic * kinetic))


p_kane = sqrt(2 * mass * E0 * (1 + nonparabolic * E0))
mean, final = mean_and_final_velocity(kane_energy, np.eye(3)[2], p_kane)
kane_ratio = (1 + 2 * nonparabolic * E0) / (2 * (1 + nonparabolic * E0))
assert abs(mean[2] / final[2] - kane_ratio) < 1e-5
assert abs(mean[2] / (E0 / p_kane) - 1) < 1e-5

inverse_masses = np.array([1 / 0.19, 1 / 0.19, 1 / 0.92])
oblique = np.array([1.0, 2.0, 3.0]) / sqrt(14)
p_oblique = sqrt(2 * E0 / (oblique @ (inverse_masses * oblique)))
mean, final = mean_and_final_velocity(
    lambda k: 0.5 * k @ (inverse_masses * k), oblique, p_oblique)
assert np.allclose(mean / final, 0.5, atol=1e-5)

# The ideal limit: finite coupling leaves an overshoot near 0.1 percent.
limit = simulate(10000)
assert abs(limit["v"] - 0.5) < 2e-3
assert abs(limit["energy"] - 1 / 3) < 6e-3


# First-order corrections: tolerances include sampling and second order.
def predicted_overshoot(strength):
    c = 4 * sqrt(2) / 3 * strength
    return gamma(5 / 3) * c**(-2 / 3)


polar_run = simulate(500)
isotropic_run = simulate(500, polar=False)
assert abs(polar_run["x"] / predicted_overshoot(500) - 1) < 0.03
assert abs(2 * polar_run["v"] - 1 - polar_run["x"]) < 1.5e-3
assert abs(2 * isotropic_run["v"] - 1 + isotropic_run["x"] / 3) < 1.5e-3

elastic_coefficient = pi**2 / 16 - 1 / 4
average_restart = dblquad(
    lambda p, c: sqrt(max(1 - p**2 * (1 - c**2), 0)), 0, 1, 0, 1)[0]
assert abs(average_restart - 0.5 - elastic_coefficient) < 1e-6
weak_elastic = simulate(500, elastic=0.05, seed=11)
delay = polar_run["v"] / weak_elastic["v"] - 1
assert abs(delay - 0.05 * elastic_coefficient) < 2e-3

# The worked example and the field scan.
emission_only = simulate(coupling)
main = simulate(coupling, elastic)
for run in (emission_only, main):
    assert abs(run["v"] * run["period"] / 0.5 - 1) < 4e-3
scan = []
for scan_field in (0.005, 0.01, 0.05):
    scale = field_mv_cm / scan_field
    run = simulate(coupling * scale, elastic * scale, steps=300)
    scan.append((scan_field, 2 * run["v"]))


# Sizes of neglected effects.
def thermal_occupation(kelvin):
    return 1 / (exp(phonon_ev / (BOLTZMANN_EV * kelvin)) - 1)


x = emission_only["x"]
density = density_cm3 * (LENGTH_NM * 1e-7)**3
occupation = density * (2 * pi)**3 / (2 * pi * (4 * x / 3) * p0**3)
landing_volume = 4 * pi / 3 * (2 * x)**1.5 * p0**3
period_ps = main["period"] * T0 * TIME_PS
hot_phonons = (density * phonon_life_ps / period_ps
               * (2 * pi)**3 / landing_volume)
hot_absorptions = hot_phonons * 2 * coupling * x / 2
overshoot_rate = 2 * alpha * E0 * np.arccosh(1 + x) / (1 + x)
gap = gap_ev / HARTREE_EV
tunnel_exponent = 4 * sqrt(2 * mass) * gap**1.5 / (3 * force)
barrier_integral = quad(
    lambda s: 2 * sqrt(2 * mass * gap * (1 - s)) * gap / force, 0, 1)[0]
assert abs(barrier_integral / tunnel_exponent - 1) < 1e-7


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough GaN-like values)")
show("effective mass", mass, "electron masses")
show("optical phonon energy E0", phonon_ev, "eV")
show("high-frequency permittivity", eps_high, "(relative)")
show("static permittivity", eps_static, "(relative)")
show("band gap", gap_ev, "eV")
show("field", field_mv_cm, "MV/cm")
show("temperature", temperature, "K")
show("low-field elastic mobility", mobility_cm2, "cm2/Vs")
show("electron density", density_cm3, "cm^-3")
show("phonon lifetime", phonon_life_ps, "ps")
print("IDEAL STREAMING")
show("threshold wave number", p0 / LENGTH_NM, "nm^-1")
show("threshold velocity v0", v0 * VELOCITY_CM_S, "cm/s")
show("mean velocity v0/2", v0 / 2 * VELOCITY_CM_S, "cm/s")
show("mean velocity v0/2, converted", v0 / 2 * VELOCITY_CM_S / 1e5, "km/s")
show("flight time T0", T0 * TIME_PS, "ps")
show("flight length", E0 / force * LENGTH_NM, "nm")
show("mean energy E0/3", phonon_ev / 3, "eV")
print("MONTE CARLO TESTS")
show("strong-emission limit, v/v0", limit["v"])
show("strong-emission limit, mean energy/E0", limit["energy"])
show("alpha*E0*T0 = 500, overshoot x", polar_run["x"], digits=3)
show("same, predicted x", predicted_overshoot(500), digits=3)
show("same, polar landing, 2v/v0", 2 * polar_run["v"])
show("same, isotropic landing, 2v/v0", 2 * isotropic_run["v"])
show("relative delay for nu*T0 = 0.05", delay, digits=3)
show("predicted relative delay", 0.05 * elastic_coefficient, digits=3)
print("WORKED EXAMPLE WITH CORRECTIONS")
show("polar coupling alpha", alpha, digits=3)
show("alpha*E0*T0", coupling, digits=3)
show("elastic time", elastic_time * TIME_PS, "ps", 3)
show("nu*T0", elastic, digits=3)
show("predicted overshoot x", predicted_overshoot(coupling), digits=3)
show("simulated overshoot x, emission only", x, digits=3)
show("2v/v0, emission only", 2 * emission_only["v"], digits=3)
show("2v/v0, with elastic scattering", 2 * main["v"], digits=3)
show("drift with both", main["v"] * v0 * VELOCITY_CM_S, "cm/s", 3)
show("mean time between emissions", period_ps, "ps", 3)
for scan_field, ratio in scan:
    show(f"2v/v0 with both at {scan_field:g} MV/cm", ratio, digits=3)
print("OTHER NEGLECTED EFFECTS")
show("nonparabolic v/v(threshold)", kane_ratio)
show("nonparabolic mean velocity", E0 / p_kane * VELOCITY_CM_S, "cm/s")
for kelvin in (temperature, 300.0):
    show(f"absorptions per T0 at {kelvin:g} K, upper bound",
         2 * coupling * thermal_occupation(kelvin), digits=2)
show("hot-phonon occupation, estimate", hot_phonons, digits=2)
show("hot-phonon absorptions per T0, estimate", hot_absorptions, digits=2)
show("electron state occupation, estimate", occupation, digits=2)
show("broadening hbar*W/E0 at mean overshoot", overshoot_rate / E0, digits=2)
show("interband tunnelling exponent", tunnel_exponent, digits=3)
show("highest energy in main run", main["highest"] * phonon_ev, "eV", 2)
show("phonon emissions sampled in main run", main["emissions"], digits=3)
print("every check passed")
```

It prints:

```
INPUTS (rough GaN-like values)
effective mass: 0.2 electron masses
optical phonon energy E0: 0.092 eV
high-frequency permittivity: 5.3 (relative)
static permittivity: 9.5 (relative)
band gap: 3.4 eV
field: 0.02 MV/cm
temperature: 77 K
low-field elastic mobility: 5000 cm2/Vs
electron density: 1e+15 cm^-3
phonon lifetime: 1 ps
IDEAL STREAMING
threshold wave number: 0.6949 nm^-1
threshold velocity v0: 4.023e+07 cm/s
mean velocity v0/2: 2.011e+07 cm/s
mean velocity v0/2, converted: 201.1 km/s
flight time T0: 0.2287 ps
flight length: 46 nm
mean energy E0/3: 0.03067 eV
MONTE CARLO TESTS
strong-emission limit, v/v0: 0.5006
strong-emission limit, mean energy/E0: 0.3359
alpha*E0*T0 = 500, overshoot x: 0.00939
same, predicted x: 0.00939
same, polar landing, 2v/v0: 1.009
same, isotropic landing, 2v/v0: 0.9968
relative delay for nu*T0 = 0.05: 0.0185
predicted relative delay: 0.0183
WORKED EXAMPLE WITH CORRECTIONS
polar coupling alpha: 0.454
alpha*E0*T0: 14.5
elastic time: 0.569 ps
nu*T0: 0.402
predicted overshoot x: 0.0995
simulated overshoot x, emission only: 0.102
2v/v0, emission only: 1.09
2v/v0, with elastic scattering: 0.938
drift with both: 1.89e+07 cm/s
mean time between emissions: 0.244 ps
2v/v0 with both at 0.005 MV/cm: 0.619
2v/v0 with both at 0.01 MV/cm: 0.796
2v/v0 with both at 0.05 MV/cm: 1.11
OTHER NEGLECTED EFFECTS
nonparabolic v/v(threshold): 0.5085
nonparabolic mean velocity: 1.994e+07 cm/s
absorptions per T0 at 77 K, upper bound: 2.8e-05
absorptions per T0 at 300 K, upper bound: 0.85
hot-phonon occupation, estimate: 0.0079
hot-phonon absorptions per T0, estimate: 0.012
electron state occupation, estimate: 0.00087
broadening hbar*W/E0 at mean overshoot: 0.37
interband tunnelling exponent: 9.58e+03
highest energy in main run: 0.35 eV
phonon emissions sampled in main run: 1.34e+06
every check passed
```
